\section{Overlapping ions in compensated germanium: inferring the compensation}

\subsection*{Model}
Singly charged donors (density $N_D$) and acceptors ($N_A$) are fully ionized and placed independently and uniformly at random (Poisson statistics). Let $n=N_D+N_A$ and $K=N_A/N_D$. In SI units, with permittivity $\varepsilon=\varepsilon_r\varepsilon_0$, an electron has the potential energy
\begin{equation}
U(\mathbf r)=\sum_j s_j\,\frac{e^2}{4\pi\varepsilon}\,
\frac{e^{-q_0|\mathbf r-\mathbf R_j|}}{|\mathbf r-\mathbf R_j|},
\end{equation}
where $s_j=-1$ for donors and $+1$ for acceptors. Screening is linear and due to nondegenerate electrons of density $n_e=N_D-N_A$; holes are omitted:
\begin{equation}
q_0^2=\frac{n_e e^2}{\varepsilon k_BT}.
\end{equation}

\subsection*{Additivity and the Gaussian limit}
Let $\delta U=U-\langle U\rangle$. In $\langle\delta U\,\delta U\rangle$ the terms from different ions cancel against the product of means, and $s_j^2=1$. In a volume $V$ the spectrum is therefore
\begin{equation}
S(q)=\frac1V\Big\langle\Big|\int\delta U\,e^{-i\mathbf q\cdot\mathbf r}d^3r\Big|^2\Big\rangle
=\frac{n\,(e^2/\varepsilon)^2}{(q^2+q_0^2)^2}.
\end{equation}
The mean squared plane-wave matrix element, $S/V$, is $nV$ times that of one ion, whatever the value of $n/q_0^3$. The variance is
\begin{equation}
\sigma^2=n\int_0^\infty\Big(\frac{e^2}{4\pi\varepsilon}\Big)^2
\frac{e^{-2q_0r}}{r^2}\,4\pi r^2dr=\frac{n e^4}{8\pi\varepsilon^2q_0}.
\end{equation}
With $x=q_0r$, $\nu=n/q_0^3$ and $y=e^{-x}/(x\sqrt{2\pi\nu})$, the characteristic function of $\delta U/\sigma$ obeys
\begin{equation}
\ln\phi(t)=4\pi\nu\int_0^\infty x^2\,
\overline{\big(e^{ist y}-1-isty\big)}\,dx\;\to\;-\frac{t^2}{2}
\quad(\nu\to\infty),
\end{equation}
the bar averaging over $s=\pm1$ with weights $N_A/n$ and $N_D/n$. The bound $|e^{ia}-1-ia|\le a^2/2$ permits the limit under the integral, so $\delta U/\sigma$ becomes Gaussian. At fixed $q_0$, averaged products of three $\delta U$ still contain only single-ion terms, proportional to $N_A-N_D$; products of four contain $n^2$. Multi-ion terms thus first enter at fourth order in $\delta U$.

\subsection*{Problem}
For closely compensated n-type Ge at $300$ K, the following rounded data were made up for this exercise:
\begin{center}
\begin{tabular}{cc}
$q$ ($\mu$m$^{-1}$) & $S$ (meV$^2\,\mu$m$^3$)\\
$5$ & $5.10$\\
$15$ & $0.330$
\end{tabular}
\end{center}
Each $S$ has an independent relative standard error $\eta=5\%$. With $\varepsilon_r=16.2$ (compiled value, Ioffe Institute), find $n$, $q_0$ and $K$.

\subsection*{Solution}
Let $g=\sqrt{S_1/S_2}$ and $w_i=q_i^2+q_0^2$. Since $g=w_2/w_1$,
\begin{equation}
q_0^2=\frac{q_2^2-gq_1^2}{g-1},\quad
n=\frac{S_1w_1^2}{(e^2/\varepsilon)^2},\quad
n_e=\frac{\varepsilon k_BT}{e^2}q_0^2,\quad
K=\frac{n-n_e}{n+n_e}.
\end{equation}
For small relative errors $\delta_i=\delta S_i/S_i$ and $D=w_2-w_1$, differentiating $\ln g=\ln w_2-\ln w_1$ and then $n$ gives
\begin{equation}
\delta(q_0^2)=\frac{w_1w_2(\delta_2-\delta_1)}{2D},\qquad
\frac{\delta n}{n}=\frac{w_2\delta_2-w_1\delta_1}{D}.
\end{equation}
Because $\delta K=-\tfrac12(1-K^2)\,\delta\ln(n_e/n)$,
\begin{equation}
\delta K=\frac{1-K^2}{2}\,(a_1\delta_1+a_2\delta_2),\quad
a_1=\frac{w_1(w_2-2q_0^2)}{2q_0^2D},\quad
a_2=\frac{w_2(2q_0^2-w_1)}{2q_0^2D}.
\end{equation}
Adding independent errors in quadrature yields
\begin{align}
q_0&=(6.58\pm0.25)\ \mu\mathrm{m}^{-1},\\
n&=1.90 \times 10^{16}\ \mathrm{cm}^{-3}\quad(\pm6.9\%),\\
K&=0.900\pm0.004.
\end{align}
The factor $(1-K^2)/2=0.0949$ reduces the error of $K$. The inferred parameters give $n/q_0^3=66.9$ and $\sigma=12.0$ meV, below $k_BT=25.9$ meV.